# Bloch's Inelastic Transport Equation and the Bloch-Grüneisen Upper Bound: test program

```python
"""
Result under test: the resistivity from Bloch's inelastic linearised transport
equation (Debye phonons in equilibrium, spherical Fermi surface, normal
processes) lies below the Bloch-Gruneisen value and above a local-rate value.

Symbols: x = (E - mu)/kT, z = phonon energy/kT, a = Debye temperature/T,
gamma = qD^2/(2 kF^2), w(x) = 1/(4 cosh(x/2)^2), t(x) = shift time.
Reduced resistivity r = resistivity / (m/(n e^2) * rate_unit), and
w(x) = a^-3 Int_{-a}^{a} dz S(x,x+z) [t(x) - (1 - gamma z^2/a^2) t(x+z)],
S = z^2 / (8 cosh(x/2) cosh((x+z)/2) |sinh(z/2)|), t in units 1/rate_unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve, toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import expit

hbar, kB, e, m = const.hbar, const.k, const.e, const.m_e

# Round model parameters (SI), rough regime of copper wiring
n = 85e27
theta = 320.0
mass_density = 9000.0
coupling = 6.5 * e
thickness = 20e-9

kF = (3 * np.pi**2 * n) ** (1 / 3)
qD = (6 * np.pi**2 * n) ** (1 / 3)
vF = hbar * kF / m
EF = (hbar * kF) ** 2 / (2 * m)
sound = kB * theta / (hbar * qD)
gamma = qD**2 / (2 * kF**2)
rate_unit = coupling**2 * qD**3 / (4 * np.pi * hbar * vF * mass_density * sound)
rho_unit = m * rate_unit / (n * e**2)
MICRO_OHM_CM = 1e8
assert gamma < 1


def solve_bloch(a, step=0.1, least=16, span=30.0):
    """Return reduced resistivity, grid value for constant t, x and t."""
    M = 2 * int(np.ceil(max(a / step, least) / 2))
    h = a / M
    z = h * np.arange(-M, M + 1)
    half = np.ones(M + 1)
    half[1:-1:2] = 4
    half[2:-1:2] = 2
    half *= h / 3
    weights = np.concatenate([half[:0:-1], [2 * half[0]], half[1:]])
    kernel = np.zeros_like(z)
    nz = z != 0
    kernel[nz] = z[nz] ** 2 / (2 * np.abs(np.sinh(z[nz] / 2)))
    rate = weights * kernel / a**3
    half_n = int(np.ceil(span / h))
    x = h * np.arange(-half_n, half_n + 1)
    ch = np.cosh(x / 2)
    loss = ch * ((1 / np.cosh((x[:, None] + z[None, :]) / 2)) @ rate)
    column = np.zeros(len(x))
    top = min(M, len(x) - 1)
    part = slice(M, M + top + 1)
    column[:top + 1] = rate[part] * (1 - gamma * (z[part] / a) ** 2)
    matrix = np.diag(loss) - toeplitz(column)
    source = 1 / (2 * ch)
    psi = solve(matrix, source, assume_a="pos")
    r = 1 / (h * source @ psi)
    r_constant = (source @ matrix @ source) / (h * (source @ source) ** 2)
    return r, r_constant, x, 2 * ch * psi


def bloch_gruneisen(a):
    j5 = quad(lambda z: z**5 / (4 * np.sinh(z / 2) ** 2), 0, min(a, 100.0),
              epsabs=0, epsrel=1e-11, limit=200)[0]
    return 2 * gamma * j5 / a**5


def local_rate_values(a):
    """Harmonic and arithmetic thermal means of the local momentum loss rate."""
    node, weight = np.polynomial.legendre.leggauss(120)
    z, wz = a * (node + 1) / 2, a * weight / 2
    h = 0.05
    x = np.arange(-800, 801) * h
    cx, cz = np.cosh(x)[:, None], np.cosh(z)[None, :]
    nu = gamma / a**5 * (((1 + cx) / (cx + cz)) @ (wz * z**4 / np.tanh(z / 2)))
    w = 1 / (4 * np.cosh(x / 2) ** 2)
    return 1 / (h * np.sum(w / nu)), h * np.sum(w * nu)


def ritz_values(a, count=9):
    """Variational values with 1..count even smooth functions of energy."""
    node, weight = np.polynomial.legendre.leggauss(60)
    z, wz = a * (node + 1) / 2, a * weight / 2
    h = 0.1
    x = np.arange(-450, 451) * h

    def basis(y):
        deg = 2 * count - 2
        return np.polynomial.legendre.legvander(np.tanh(y / 6), deg)[..., ::2]

    form = np.zeros((count, count))
    u = basis(x)
    for zi, wi in zip(z, wz):
        v = basis(x + zi)
        s = zi**2 / (8 * np.cosh(x / 2) * np.cosh((x + zi) / 2) * np.sinh(zi / 2))
        s = (s * wi * h / a**3)[:, None]
        cosine = 1 - gamma * (zi / a) ** 2
        cross = u.T @ (s * v)
        form += u.T @ (s * u) + v.T @ (s * v) - cosine * (cross + cross.T)
    b = h * (u.T @ (1 / (4 * np.cosh(x / 2) ** 2)))
    return np.array([1 / (b[:k] @ np.linalg.solve(form[:k, :k], b[:k]))
                     for k in range(1, count + 1)])


# Absolute prefactor: golden rule in momentum space with parabolic bands
T_room = 300.0
kT = kB * T_room
de = 0.05 * kT
energy = EF + de * np.arange(-800, 801)
k = np.sqrt(2 * m * energy) / hbar
f = expit(-(energy - EF) / kT)
node, weight = np.polynomial.legendre.leggauss(60)
momentum_loss = 0.0
for q, wq in zip(qD * (node + 1) / 2, qD * weight / 2):
    quantum = hbar * sound * q
    bose = 1 / np.expm1(quantum / kT)
    for sign, factor in ((1, bose), (-1, bose + 1)):
        angle = -q / (2 * k) + sign * m * quantum / (hbar**2 * k * q)
        empty = expit((energy + sign * quantum - EF) / kT)
        golden = np.pi * coupling**2 * q / (mass_density * sound)
        events = (k * m / (2 * np.pi**2 * hbar**2) * q**2 / (4 * np.pi**2)
                  * golden * m / (hbar**2 * k * q) * factor * f * empty)
        events = events * (np.abs(angle) <= 1)
        momentum_loss += wq * de * np.sum(events) * (hbar * q) ** 2 / 3
rho_momentum = momentum_loss / (n * m * kT) * m / (n * e**2)
rho_formula = rho_unit * bloch_gruneisen(theta / T_room)
assert abs(rho_momentum / rho_formula - 1) < 1e-3

print("Model metal, round parameters")
print(f"atom density {n*1e-27:.0f} nm^-3, Debye temperature {theta:.0f} K")
print(f"mass density {mass_density/1000:.1f} g/cm3, coupling {coupling/e:.1f} eV")
print(f"kF {kF*1e-9:.2f} nm^-1, qD {qD*1e-9:.2f} nm^-1, gamma {gamma:.4f}")
print(f"Fermi energy {EF/e:.2f} eV, Fermi speed {vF:.3e} m/s")
print(f"sound speed {sound:.0f} m/s, rate unit {rate_unit:.3e} 1/s")
print(f"resistivity unit m*rate/(n e^2) {rho_unit*MICRO_OHM_CM:.3f} uOhm cm")
print(f"300 K Bloch-Gruneisen, formula {rho_formula*MICRO_OHM_CM:.5f} uOhm cm")
print(f"300 K same, momentum space {rho_momentum*MICRO_OHM_CM:.5f} uOhm cm")

print("T (K) | upper bound, solved, lower bound (uOhm cm) | gap (%)")
gaps, largest_change = [], 0.0
for T in (20, 40, 60, 80, 120, 200, 300, 400):
    a = theta / T
    upper = bloch_gruneisen(a)
    r = solve_bloch(a)[0]
    coarse = solve_bloch(a, step=0.2, least=8)[0]
    lower, mean_rate = local_rate_values(a)
    change = abs(r - coarse)
    assert abs(mean_rate / upper - 1) < 1e-6
    assert upper - r > 10 * change
    assert r > lower - 2 * change
    largest_change = max(largest_change, change / r)
    gaps.append(1 - r / upper)
    scale = rho_unit * MICRO_OHM_CM
    print(f"{T:4d} | {upper*scale:.6f} {r*scale:.6f} {lower*scale:.6f}"
          f" | {100*gaps[-1]:.4f}")
    if T == 300:
        r_room = r
print(f"largest relative change on halving the step {largest_change:.1e}")


def gap_at(T):
    return 1 - solve_bloch(theta / T)[0] / bloch_gruneisen(theta / T)


best = minimize_scalar(lambda T: -gap_at(T), bounds=(8, 250), method="bounded",
                       options={"xatol": 0.05})
T_peak, gap_peak = best.x, -best.fun
assert gap_peak >= max(gaps) - 1e-5
print(f"largest gap {100*gap_peak:.3f} % at {T_peak:.1f} K,"
      f" T/Debye {T_peak/theta:.3f}")

a = theta / T_peak
r, _, x, t = solve_bloch(a)
ritz = ritz_values(a)
assert abs(ritz[0] / bloch_gruneisen(a) - 1) < 1e-6
assert np.all(np.diff(ritz) < 1e-9 * ritz[0])
assert ritz[-1] > r * (1 - 1e-5) and abs(ritz[-1] / r - 1) < 1e-4
print("Ritz value / grid solution - 1 at that temperature:")
for count in (1, 2, 3, 5, 9):
    print(f"  {count} functions: {ritz[count-1]/r-1:.2e}")
profile = CubicSpline(x, t)
tau_constant = 1 / bloch_gruneisen(a)
print(f"constant-trial time there {tau_constant/rate_unit*1e15:.2f} fs")
for point in (0, 2, 4, 8):
    print(f"  x={point}, E-mu={point*kB*T_peak/e*1000:.2f} meV:"
          f" t={profile(point)/rate_unit*1e15:.2f} fs,"
          f" ratio {profile(point)/tau_constant:.4f}")

# Limiting laws for the gap
a_hot = 0.2
hot = solve_bloch(a_hot, least=8, span=20.0)
hot_ratio = (1 - hot[0] / hot[1]) * 405 / a_hot**4
assert abs(hot_ratio - 1) < 0.06
cold = []
for a_cold in (80.0, 160.0):
    res = solve_bloch(a_cold)
    cold.append(1 - res[0] / res[1])
exponent = np.log2(cold[0] / cold[1])
assert abs(exponent - 2) < 0.1
print(f"high T: gap/(a^4/405) at a={a_hot}: {hot_ratio:.4f}")
print(f"low T: gap exponent in T, 2 to 4 K: {exponent:.4f}")
print(f"low T: gap*(Debye/T)^2 at 2 K: {cold[1]*160.0**2:.3f}")

# Neglected: diffuse surfaces of a film
tau_room = 1 / (r_room * rate_unit)
path = vF * tau_room
ratio = path / thickness
film = 1.5 * quad(lambda c: (1 - c * c) * (1 - ratio * c
                  * (1 - np.exp(-1 / (ratio * c)))), 0, 1)[0]
mid = (np.arange(1000) + 0.5) / 1000
local = 1 - np.exp(-mid[:, None] / (ratio * mid[None, :]))
assert abs(1.5 * np.mean(local * (1 - mid[None, :] ** 2)) - film) < 1e-3
print(f"300 K: time {tau_room*1e15:.2f} fs, mean free path {path*1e9:.1f} nm")
print(f"{thickness*1e9:.0f} nm film, diffuse surfaces: factor {1/film:.2f}")

# Neglected: umklapp in an fcc lattice, classical phonons, equal sound speeds
rng = np.random.default_rng(7)
pair = rng.normal(size=(2, 40000, 3))
pair /= np.linalg.norm(pair, axis=2)[:, :, None]
transfer = kF * (pair[1] - pair[0])
K2 = np.sum(transfer**2, axis=1)
one_minus_cos = K2 / (2 * kF**2)
lattice = (4 / n) ** (1 / 3)
G = np.array([(i, j, l) for i in range(-2, 3) for j in range(-2, 3)
              for l in range(-2, 3) if i % 2 == j % 2 == l % 2])
G = G * 2 * np.pi / lattice
q2 = np.full(len(K2), np.inf)
for vector in G:
    q2 = np.minimum(q2, np.sum((transfer - vector) ** 2, axis=1))
normal = q2 > K2 * (1 - 1e-9)
sampled = np.mean(one_minus_cos * (K2 < qD**2))
assert abs(sampled / (gamma**2 / 4) - 1) < 0.03
y = np.sqrt(K2) * (3 / (4 * np.pi * n)) ** (1 / 3)
sphere = (3 * (np.sin(y) - y * np.cos(y)) / y**3) ** 2
for name, form in (("constant coupling", np.ones_like(y)),
                   ("rigid-sphere factor", sphere)):
    total = np.mean(one_minus_cos * form * K2 / q2)
    part = np.mean(one_minus_cos * form * normal)
    print(f"all/normal scattering, high T, {name}: {total/part:.1f}")
q_gap = np.sqrt(3) * 2 * np.pi / lattice - 2 * kF
print(f"smallest umklapp phonon: {hbar*sound*q_gap/kB:.0f} K")

# Neglected: phonon drag, from phonon decay into electrons
T_drag = 30.0
omega = 5 * kB * T_drag / hbar
q = omega / sound
decay = coupling**2 * m**2 * omega / (2 * np.pi * mass_density * sound * hbar**3)
f_after = expit(-(energy + hbar * omega - EF) / kT)
direct = (np.pi * coupling**2 * q / (mass_density * sound) * 2 / (4 * np.pi**2)
          * m / hbar**2 * m / (hbar**2 * q) * de * np.sum(f - f_after))
assert abs(direct / decay - 1) < 1e-3
escape = sound / thickness
print(f"phonon of energy 5kT at {T_drag:.0f} K: decay to electrons {decay:.2e} 1/s")
print(f"boundary escape rate {escape:.2e} 1/s,"
      f" share returned {decay/(decay+escape):.2f}")
print(f"Debye energy {kB*theta/e*1000:.1f} meV,"
      f" relative to Fermi energy {kB*theta/EF:.4f}")
print("OK")
```

Output:

```
Model metal, round parameters
atom density 85 nm^-3, Debye temperature 320 K
mass density 9.0 g/cm3, coupling 6.5 eV
kF 13.60 nm^-1, qD 17.14 nm^-1, gamma 0.7937
Fermi energy 7.05 eV, Fermi speed 1.575e+06 m/s
sound speed 2445 m/s, rate unit 1.189e+14 1/s
resistivity unit m*rate/(n e^2) 4.964 uOhm cm
300 K Bloch-Gruneisen, formula 1.73493 uOhm cm
300 K same, momentum space 1.73493 uOhm cm
T (K) | upper bound, solved, lower bound (uOhm cm) | gap (%)
  20 | 0.000934 0.000892 0.000524 | 4.5330
  40 | 0.024403 0.021805 0.015034 | 10.6470
  60 | 0.104706 0.094635 0.076615 | 9.6177
  80 | 0.226921 0.211098 0.188400 | 6.9729
 120 | 0.510193 0.493373 0.477168 | 3.2968
 200 | 1.071673 1.062512 1.058155 | 0.8548
 300 | 1.734932 1.730942 1.729974 | 0.2300
 400 | 2.376991 2.375019 2.374735 | 0.0830
largest relative change on halving the step 5.3e-05
largest gap 10.830 % at 44.6 K, T/Debye 0.139
Ritz value / grid solution - 1 at that temperature:
  1 functions: 1.21e-01
  2 functions: 1.47e-03
  3 functions: 6.22e-04
  5 functions: 1.53e-05
  9 functions: 6.48e-08
constant-trial time there 1106.58 fs
  x=0, E-mu=0.00 meV: t=1338.90 fs, ratio 1.2099
  x=2, E-mu=7.69 meV: t=1188.51 fs, ratio 1.0740
  x=4, E-mu=15.38 meV: t=972.02 fs, ratio 0.8784
  x=8, E-mu=30.75 meV: t=598.24 fs, ratio 0.5406
high T: gap/(a^4/405) at a=0.2: 0.9871
low T: gap exponent in T, 2 to 4 K: 1.9994
low T: gap*(Debye/T)^2 at 2 K: 11.866
300 K: time 24.12 fs, mean free path 38.0 nm
20 nm film, diffuse surfaces: factor 1.87
all/normal scattering, high T, constant coupling: 23.5
all/normal scattering, high T, rigid-sphere factor: 3.8
smallest umklapp phonon: 55 K
phonon of energy 5kT at 30 K: decay to electrons 1.09e+11 1/s
boundary escape rate 1.22e+11 1/s, share returned 0.47
Debye energy 27.6 meV, relative to Fermi energy 0.0039
OK
```
